# Voltage-Driven Pull-In of an Incompressible Dielectric Elastomer Film: test program

```python
"""
Result under test: an incompressible elastomer film with true thickness
stress Y*ln(t/t0), free edges and compliant electrodes, loses equilibrium
under slowly raised voltage at t/t0 = exp(-1/2), V = t0*sqrt(Y/(2*e*eps)).

Symbols: t, t0 present and initial thickness; x = ln(t/t0); Y modulus;
eps permittivity; V voltage; v = (V/t0)*sqrt(eps/Y) reduced voltage;
a, b in-plane logarithmic strains, x = -(a+b); q reduced charge.
Reduced energies are energies per volume divided by Y.
Material inputs are rough values in the regime of a soft silicone film.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import lambertw

Y = 0.3e6                 # Pa
kappa = 2.8
t0 = 50e-6                # m
breakdown_field = 1e8     # V/m, rough
eps = kappa * epsilon_0
voltage_unit = t0 * np.sqrt(Y / eps)

# Derived formulas to be tested
x_pull = -0.5
ratio_pull = np.exp(x_pull)
v_pull = np.sqrt(1 / (2 * np.e))
V_pull = t0 * np.sqrt(Y / (2 * np.e * eps))
field_pull = np.sqrt(Y / (2 * eps))
pressure_pull = Y / 2


def strain_energy(a, b):
    return (a*a + b*b + (a + b)**2) / 3


def voltage_potential(s, v):
    return strain_energy(*s) - 0.5 * v*v * np.exp(2 * (s[0] + s[1]))


def charge_potential(s, q):
    return strain_energy(*s) + 0.5 * q*q * np.exp(-2 * (s[0] + s[1]))


def hessian(function, point, h=1e-4):
    """Second derivatives by central differences."""
    point = np.array(point, dtype=float)
    steps = h * np.eye(2)
    result = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            result[i, j] = (
                function(point + steps[i] + steps[j])
                - function(point + steps[i] - steps[j])
                - function(point - steps[i] + steps[j])
                + function(point - steps[i] - steps[j])) / (4*h*h)
    return result


# Pressure from the potential of a capacitor connected to a battery
area0, test_voltage, thickness = 1e-4, 1500.0, 40e-6
volume = area0 * t0


def battery_potential(t, area):
    return -0.5 * eps * area / t * test_voltage**2


dt = 1e-5 * thickness
area = volume / thickness
free_pressure = (battery_potential(thickness + dt, volume/(thickness + dt))
                 - battery_potential(thickness - dt, volume/(thickness - dt))
                 ) / (2*dt*area)
fixed_pressure = (battery_potential(thickness + dt, area)
                  - battery_potential(thickness - dt, area)) / (2*dt*area)
maxwell_pressure = eps * (test_voltage / thickness)**2
assert abs(free_pressure / maxwell_pressure - 1) < 1e-7
assert abs(fixed_pressure / maxwell_pressure - 0.5) < 1e-7


# Thickness stress after numerical relaxation of the in-plane strains
def relaxed_energy(x):
    return minimize_scalar(lambda a: strain_energy(a, -x - a)).fun


for x in (-0.8, -0.3, 0.2):
    stress = (relaxed_energy(x + 1e-4) - relaxed_energy(x - 1e-4)) / 2e-4
    assert abs(stress - x) < 1e-7


# Charge control of a film that thins uniformly: solve both in-plane strains,
# then find the voltage peak. Uneven thinning is not tested here.
def charge_equilibrium(q):
    def gradient(s):
        a, b = s
        electric = q*q * np.exp(-2 * (a + b))
        return [2*(2*a + b)/3 - electric, 2*(a + 2*b)/3 - electric]
    solution = root(gradient, [0.2, 0.1], tol=1e-13)
    assert np.max(np.abs(gradient(solution.x))) < 1e-10
    return solution.x


def voltage_at_charge(q):
    return q * np.exp(-2 * np.sum(charge_equilibrium(q)))


peak = minimize_scalar(lambda q: -voltage_at_charge(q), bounds=(0.3, 3),
                       method="bounded", options={"xatol": 1e-9})
peak_strains = charge_equilibrium(peak.x)
ratio_numeric = np.exp(-np.sum(peak_strains))
V_numeric = -peak.fun * voltage_unit
assert abs(ratio_numeric - ratio_pull) < 1e-5
assert abs(V_numeric / V_pull - 1) < 1e-8
assert abs(eps * (V_numeric/(t0*ratio_numeric))**2 / pressure_pull - 1) < 1e-4
assert abs(V_numeric/(t0*ratio_numeric) / field_pull - 1) < 1e-4
beyond = charge_equilibrium(2 * peak.x)
ratio_beyond = np.exp(-np.sum(beyond))
assert ratio_beyond < ratio_pull
assert voltage_at_charge(2 * peak.x) < -peak.fun
charge_curvatures = np.linalg.eigvalsh(
    hessian(lambda s: charge_potential(s, 2 * peak.x), beyond))
assert charge_curvatures[0] > 0

# Stability under voltage control, including unequal in-plane strains
for ratio in (0.8, 0.65, 0.55, 0.4):
    x = np.log(ratio)
    v = np.sqrt(-x) * ratio
    strains = np.array([-x/2, -x/2])
    matrix = hessian(lambda s: voltage_potential(s, v), strains)
    thinning = np.array([1, 1]) / np.sqrt(2)
    unequal = np.array([1, -1]) / np.sqrt(2)
    assert abs(thinning @ matrix @ thinning - 2*(1 + 2*x)) < 1e-5
    assert unequal @ matrix @ unequal > 0
    assert (np.linalg.eigvalsh(matrix)[0] > 0) == (ratio > ratio_pull)


# Both equilibrium branches: closed form against direct root finding
def branches(v):
    return [float(np.exp(lambertw(-2*v*v, k).real / 2)) for k in (0, -1)]


def balance(x, v):
    return x + v*v * np.exp(-2*x)


table = []
for V in (1000.0, 1500.0, 2000.0, 2300.0):
    v = V / voltage_unit
    stable, unstable = branches(v)
    direct_stable = np.exp(brentq(balance, -0.5, 0, args=(v,), xtol=1e-13))
    direct_unstable = np.exp(brentq(balance, -8, -0.5, args=(v,), xtol=1e-13))
    assert abs(stable - direct_stable) < 1e-9
    assert abs(unstable - direct_unstable) < 1e-9
    table.append((V, stable, unstable))


# Time evolution: overdamped (slow film) or undamped (sudden step).
# The motion is taken as uniform, with equal in-plane strains throughout.
def collapsed(state):
    return state[0] + 3


def evolve(v, start=0.0, damped=True):
    if damped:
        def rate(time, state):
            return [-balance(state[0], v)]
        initial = [start]
    else:
        def rate(time, state):
            return [state[1], -balance(state[0], v)]
        initial = [start, 0.0]

    def event(time, state):
        return collapsed(state)
    event.terminal = True
    return solve_ivp(rate, (0, 150), initial, events=event,
                     rtol=1e-9, atol=1e-11)


below = evolve(0.99 * v_pull)
above = evolve(1.01 * v_pull)
assert below.status == 0 and above.status == 1
assert abs(np.exp(below.y[0, -1]) - branches(0.99*v_pull)[0]) < 1e-6
unstable_x = np.log(branches(0.9*v_pull)[1])
assert evolve(0.9*v_pull, unstable_x - 0.01).status == 1
assert evolve(0.9*v_pull, unstable_x + 0.01).status == 0

sudden = minimize_scalar(lambda x: -x*x / np.expm1(-2*x),
                         bounds=(-2, -0.1), method="bounded")
v_sudden = np.sqrt(-sudden.fun)
assert evolve(0.99*v_sudden, damped=False).status == 0
assert evolve(1.01*v_sudden, damped=False).status == 1
assert v_sudden < v_pull


# Pull-in for other elastic laws and a permittivity varying as exp(k*x)
def find_pull_in(slope, k=0.0):
    c = 2 - k
    best = minimize_scalar(lambda x: 2/c * slope(x) * np.exp(c*x),
                           bounds=(-1.5, -0.01), method="bounded",
                           options={"xatol": 1e-10})
    return np.exp(best.x), np.sqrt(-best.fun)


def neo_hookean(x):
    return (np.exp(2*x) - np.exp(-x)) / 3


gent_limit = 100.0


def gent(x):
    invariant = 2*np.exp(-x) + np.exp(2*x) - 3
    return neo_hookean(x) / (1 - invariant / gent_limit)


def clamped_slope(x):
    h = 1e-4
    return (strain_energy(-(x+h), 0) - strain_energy(-(x-h), 0)) / (2*h)


linear_ratio, linear_v = find_pull_in(lambda x: np.exp(x) - 1)
assert abs(linear_ratio - 2/3) < 1e-6
permittivity_slope = 0.1
electrode_modulus, electrode_total = 1e6, 2e-6
stiffness_ratio = electrode_modulus * electrode_total / (Y * t0)
cases = [
    ("neo-Hookean law", find_pull_in(neo_hookean)),
    ("Gent law", find_pull_in(gent)),
    ("varying permittivity", find_pull_in(lambda x: x, permittivity_slope)),
    ("stiff electrodes", find_pull_in(lambda x: (1 + stiffness_ratio)*x)),
    ("one direction clamped, no wrinkling", find_pull_in(clamped_slope)),
]
assert abs(cases[0][1][0] - 4**(-1/3)) < 1e-6
assert abs(cases[2][1][0] - np.exp(-1/(2-permittivity_slope))) < 1e-6
assert abs(cases[3][1][0] - ratio_pull) < 1e-6
assert abs(cases[4][1][0] - ratio_pull) < 1e-6

# A Gent film can stop at a new thickness after the jump
gent_v = cases[1][1][1]
near_lock = -np.log((gent_limit + 2.99) / 2)
arrest_x = brentq(lambda x: gent(x) + gent_v**2*np.exp(-2*x), near_lock, -2)
arrest_ratio = np.exp(arrest_x)
arrest_field = gent_v * voltage_unit / (t0 * arrest_ratio)
assert arrest_field > breakdown_field

modulus_limit = 2 * eps * breakdown_field**2
assert field_pull < breakdown_field
limit_v = find_pull_in(lambda x: x)
limit_field = limit_v[1] / limit_v[0] * np.sqrt(modulus_limit / eps)
assert abs(limit_field / breakdown_field - 1) < 1e-6
temperature_low, temperature_high = 293.0, 333.0
temperature_shift = np.sqrt(temperature_high / temperature_low) - 1
bulk_modulus = 1e9

print("INPUTS (rough soft-silicone regime)")
print(f"modulus Y = {Y/1e6:.2f} MPa")
print(f"relative permittivity = {kappa:.2f} (no unit)")
print(f"initial thickness = {t0*1e6:.1f} um")
print(f"rough breakdown field = {breakdown_field/1e8:.2f} MV/cm")
print("PULL-IN")
print(f"thickness ratio, formula = {ratio_pull:.6f} (no unit)")
print(f"thickness ratio, numerical = {ratio_numeric:.6f} (no unit)")
print(f"thickness = {t0*ratio_pull*1e6:.2f} um")
print(f"thinning = {100*(1-ratio_pull):.2f} percent")
print(f"in-plane stretch = {np.exp(0.25):.4f} (no unit)")
print(f"reduced voltage v = {v_pull:.5f} (no unit)")
print(f"voltage unit t0*sqrt(Y/eps) = {voltage_unit/1e3:.4f} kV")
print(f"voltage, formula = {V_pull/1e3:.4f} kV")
print(f"voltage, numerical = {V_numeric/1e3:.4f} kV")
print(f"electric pressure = {pressure_pull/1e6:.4f} MPa")
print(f"nominal field V/t0 = {V_pull/t0/1e8:.4f} MV/cm")
print(f"true field V/t = {field_pull/1e8:.4f} MV/cm")
print("EQUILIBRIA: voltage, stable t, unstable t")
for V, stable, unstable in table:
    print(f"{V/1e3:.2f} kV, {stable*t0*1e6:.2f} um, {unstable*t0*1e6:.2f} um")
print("CONTROL AND STRESS LAW")
print(f"uniform t/t0 at twice pull-in charge = {ratio_beyond:.4f} (no unit)")
print(f"t/t0 for stress Y(t/t0-1) = {linear_ratio:.4f} (no unit)")
print("NEGLECTED EFFECTS: pull-in t/t0, voltage shift")
for name, (ratio, v) in cases:
    print(f"{name}: {ratio:.4f}, {100*(v/v_pull-1):+.2f} percent")
print(f"Gent limit J = {gent_limit:.0f} (no unit)")
print(f"Gent arrested thickness = {arrest_ratio*t0*1e6:.3f} um")
print(f"Gent arrested field = {arrest_field/1e8:.2f} MV/cm")
print(f"permittivity exponent k = {permittivity_slope:.2f} (no unit)")
print(f"electrode modulus = {electrode_modulus/1e6:.2f} MPa")
print(f"total electrode thickness = {electrode_total*1e6:.2f} um")
print(f"sudden-step voltage (uniform, equal strains) = {v_sudden*voltage_unit/1e3:.4f} kV")
print(f"sudden-step shift = {100*(v_sudden/v_pull-1):+.2f} percent")
print(f"warming from {temperature_low:.0f} K to {temperature_high:.0f} K")
print(f"voltage shift if Y ~ T = {100*temperature_shift:+.2f} percent")
print(f"rough bulk modulus = {bulk_modulus/1e9:.2f} GPa")
print(f"pressure/bulk modulus = {pressure_pull/bulk_modulus:.2e} (no unit)")
print(f"breakdown/pull-in field = {breakdown_field/field_pull:.3f} (no unit)")
print(f"Y where breakdown comes first > {modulus_limit/1e6:.4f} MPa")
print("all tests passed")
```

It prints:

```
INPUTS (rough soft-silicone regime)
modulus Y = 0.30 MPa
relative permittivity = 2.80 (no unit)
initial thickness = 50.0 um
rough breakdown field = 1.00 MV/cm
PULL-IN
thickness ratio, formula = 0.606531 (no unit)
thickness ratio, numerical = 0.606531 (no unit)
thickness = 30.33 um
thinning = 39.35 percent
in-plane stretch = 1.2840 (no unit)
reduced voltage v = 0.42888 (no unit)
voltage unit t0*sqrt(Y/eps) = 5.5002 kV
voltage, formula = 2.3589 kV
voltage, numerical = 2.3589 kV
electric pressure = 0.1500 MPa
nominal field V/t0 = 0.4718 MV/cm
true field V/t = 0.7778 MV/cm
EQUILIBRIA: voltage, stable t, unstable t
1.00 kV, 48.26 um, 6.32 um
1.50 kV, 45.75 um, 11.12 um
2.00 kV, 41.12 um, 17.98 um
2.30 kV, 34.98 um, 25.42 um
CONTROL AND STRESS LAW
uniform t/t0 at twice pull-in charge = 0.4068 (no unit)
t/t0 for stress Y(t/t0-1) = 0.6667 (no unit)
NEGLECTED EFFECTS: pull-in t/t0, voltage shift
neo-Hookean law: 0.6300, -7.47 percent
Gent law: 0.6261, -7.20 percent
varying permittivity: 0.5908, +5.26 percent
stiff electrodes: 0.6065, +6.46 percent
one direction clamped, no wrinkling: 0.6065, +15.47 percent
Gent limit J = 100 (no unit)
Gent arrested thickness = 1.013 um
Gent arrested field = 21.61 MV/cm
permittivity exponent k = 0.10 (no unit)
electrode modulus = 1.00 MPa
total electrode thickness = 2.00 um
sudden-step voltage (uniform, equal strains) = 2.2131 kV
sudden-step shift = -6.18 percent
warming from 293 K to 333 K
voltage shift if Y ~ T = +6.61 percent
rough bulk modulus = 1.00 GPa
pressure/bulk modulus = 1.50e-04 (no unit)
breakdown/pull-in field = 1.286 (no unit)
Y where breakdown comes first > 0.4958 MPa
all tests passed
```
